# Choosing the fit window for subthreshold swing from noisy current data: verification in Python

```python
"""Subthreshold swing from noisy current by local polynomial fits of ln(I).

Result under test: a line fitted to ln(I) over a short half-width h has slope
bias y''' h^2/10 and variance 3 sigma^2 step/(2 h^3). For the interpolation
formula
    I = I_s ln(1+exp(u/2))^2 + I_L,  u = (V-V_T)/(n kT/q),  eps = I_L/I_s,
the steepest point at small eps has exp(3u/2) = 4 eps and, while higher-order
bias is small, the best reduced half-width is
    H = h/(n kT/q) = [800 sigma^2 d/(4 eps)^(2/3)]^(1/7),  d = step/(n kT/q).
The centre, width and swing correction belong to this formula; a charge-based
transistor model gives different ones.
Symbols: y = ln(I), sigma = its noise, n = slope factor, I_s = specific
current, I_L = leakage, V_T = threshold voltage, m = points on each side.
Slopes are in units of q/(n kT) unless a name says otherwise.
"""
from functools import lru_cache
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

# Rough typical values for a long-channel silicon n-MOSFET at 77 K
temperature = 77.0
n_factor = 1.3
I_s = 1e-6
I_L = 1e-12
step = 1e-3
rel_noise = 0.02
floor_noise = 1e-13
phi_t = k_B * temperature / q_e
v_unit = n_factor * phi_t
d_step = step / v_unit
eps = I_L / I_s
S_weak = np.log(10) * v_unit


def current(u):
    return I_s * np.log1p(np.exp(u / 2)) ** 2 + I_L


def local_slope(u, ratio=eps):
    root = np.log1p(np.exp(u / 2))
    return root / (1 + np.exp(-u / 2)) / (root ** 2 + ratio)


def phi_avg(z):
    return 3 * (z * np.cosh(z) - np.sinh(z)) / z ** 3


@lru_cache(maxsize=None)
def slope_weights(m, degree=1):
    """Least-squares weights for the central slope per grid step."""
    x = np.arange(-m, m + 1) / m
    return np.linalg.pinv(np.vander(x, degree + 1, increasing=True))[1] / m


def fit_errors(u0, m, degree=1, d=d_step, rel=rel_noise,
               floor=floor_noise, target=None):
    """Bias and standard deviation of the fitted slope, as fractions."""
    target = local_slope(u0) if target is None else target
    amps = current(u0 + d * np.arange(-m, m + 1))
    w = slope_weights(m, degree)
    bias = w @ np.log(amps) / d / target - 1
    sd = np.sqrt(w ** 2 @ (rel ** 2 + (floor / amps) ** 2)) / d / target
    return bias, sd


def best_m(u0, m_max, **options):
    first = options.get("degree", 1) + 1
    return min(range(first, m_max + 1),
               key=lambda m: np.hypot(*fit_errors(u0, m, **options)))


def rule_H(sigma, d, ratio=eps):
    return (800 * sigma ** 2 * d / (4 * ratio) ** (2 / 3)) ** (1 / 7)


# --- constants of the continuous line and cubic fits, symbolically
x_s = sp.symbols("x")
for degree, power, moment, variance in (
        (1, 3, sp.Rational(3, 5), sp.Rational(3, 2)),
        (3, 5, sp.Rational(-5, 21), sp.Rational(75, 8))):
    size = degree + 1
    gram = sp.Matrix(size, size,
                     lambda i, j: sp.integrate(x_s ** (i + j), (x_s, -1, 1)))
    rhs = sp.Matrix(size, 1,
                    lambda i, j: sp.integrate(x_s ** (i + power), (x_s, -1, 1)))
    inverse = gram.inv()
    assert (inverse * rhs)[1] == moment
    assert inverse[1, 1] == variance

# --- exact sums on the grid, and no effect of a quadratic term
for m in (3, 9, 17):
    w = slope_weights(m)
    j = np.arange(-m, m + 1)
    assert np.isclose(w @ w, 3 / (m * (m + 1) * (2 * m + 1)), rtol=1e-10)
    assert np.isclose(w @ j ** 3, (3 * m * m + 3 * m - 1) / 5, rtol=1e-10)
    assert np.allclose(w, slope_weights(m, 2), atol=1e-12)

# --- fitted slope as a weighted average of the local slope
u_rule = 2 / 3 * np.log(4 * eps)
H_test, count = 2.0, 4001
x_fine = H_test * ((np.arange(count) + 0.5) * 2 / count - 1)


def fine_slope(values):
    return x_fine @ values / (x_fine @ x_fine)


average = quad(lambda x: 3 / (4 * H_test) * (1 - (x / H_test) ** 2)
               * local_slope(u_rule + x), -H_test, H_test)[0]
assert abs(fine_slope(np.log(current(u_rule + x_fine))) / average - 1) < 1e-6
for a in (0.5, -1.0):
    assert abs(fine_slope(np.exp(a * x_fine)) / a
               / phi_avg(a * H_test) - 1) < 1e-5

# --- mean of the logarithm: floor noise raises the slope at low current
nodes, gauss = np.polynomial.hermite_e.hermegauss(20)
gauss = gauss / gauss.sum()
s0 = 0.01
mean_log = np.log(np.exp(x_fine)[:, None] + s0 * nodes) @ gauss
log_shift = fine_slope(mean_log) - 1
# tolerance: the next term of the logarithm is of relative order 3 s^2
assert abs(log_shift / (s0 ** 2 * phi_avg(2 * H_test)) - 1) < 0.03

# --- steepest point, its deficit and its third derivative


def steepest(ratio):
    found = minimize_scalar(lambda u: -local_slope(u, ratio),
                            bounds=(-25, -1), method="bounded",
                            options={"xatol": 1e-9})
    return found.x, 1 + found.fun


u_steep, deficit = steepest(eps)
deficit_rule = 0.75 * (4 * eps) ** (1 / 3)
assert abs(u_steep - u_rule) < 0.05
gap = abs(deficit_rule / deficit - 1)
gap_small = abs(0.75 * (4e-3 * eps) ** (1 / 3) / steepest(eps / 1000)[1] - 1)
assert gap < 0.03 and gap_small < 0.2 * gap
mp.mp.dps = 40
third = float(mp.diff(lambda u: mp.log(mp.log(1 + mp.exp(u / 2)) ** 2 + eps),
                      u_rule, 3))
third_rule = -0.375 * (4 * eps) ** (1 / 3)
assert abs(third / third_rule - 1) < 0.05   # next order in (4 eps)^(1/3)

# --- best window for the local swing: law against exhaustive search
H_rule = rule_H(rel_noise, d_step)
m_rule = int(round(H_rule / d_step - 0.5))
m_search = best_m(u_rule, 60)
bias, sd = fit_errors(u_rule, m_rule)
rms_rule = np.hypot(bias, sd)
rms_search = np.hypot(*fit_errors(u_rule, m_search))
assert abs(m_rule - m_search) <= 2 and rms_rule < 1.03 * rms_search
d_fine = d_step / 10
m_quiet = rule_H(2e-4, d_fine) / d_fine - 0.5
assert abs(best_m(u_rule, 90, d=d_fine, rel=2e-4, floor=0.0) - m_quiet) <= 2
v_unit_300 = v_unit * 300 / temperature
d_300 = step / v_unit_300
h_300 = rule_H(rel_noise, d_300) * v_unit_300
m_300 = best_m(u_rule, 130, d=d_300)
assert abs((m_300 + 0.5) * step / h_300 - 1) < 0.10  # higher-order bias
m_cubic = best_m(u_rule, 65, degree=3)
rms_cubic = np.hypot(*fit_errors(u_rule, m_cubic, degree=3))

# --- window for the uncorrected weak-inversion swing


def weak_deficit(u, H):
    return (0.5 * np.exp(u / 2) * phi_avg(H / 2)
            + eps * np.exp(-u) * phi_avg(H))


def weak_centre(H):
    return 2 / 3 * np.log(4 * eps * phi_avg(H) / phi_avg(H / 2))


weak = minimize_scalar(lambda H: weak_deficit(weak_centre(H), H) ** 2
                       + 1.5 * rel_noise ** 2 * d_step / H ** 3,
                       bounds=(0.3, 5), method="bounded")
H_weak, rms_weak = weak.x, np.sqrt(weak.fun)
H_weak_short = (40 * rel_noise ** 2 * d_step / (4 * eps) ** (2 / 3)) ** 0.2
assert abs(H_weak_short / H_weak - 1) < 0.08  # short-window expansion
brute = min((np.hypot(*fit_errors(u, m, target=1.0)), m, u)
            for u in np.arange(-11, -5, 0.1) for m in range(3, 40))
assert abs(brute[0] / rms_weak - 1) < 0.05
assert abs(brute[1] - (H_weak / d_step - 0.5)) <= 2

# --- correction from the fitted to the weak-inversion swing
H_used = (m_rule + 0.5) * d_step
correction = weak_deficit(u_rule, H_used)
raw_slope = 1 + fit_errors(u_rule, m_rule, target=1.0)[0]
corrected_error = (1 - correction) / raw_slope - 1
assert abs(corrected_error) < 1e-3 < 1 / raw_slope - 1

# --- the complete algorithm on simulated sweeps
gate = np.arange(-300, 51) * step          # V - V_T
clean = current(gate / v_unit)
rng = np.random.default_rng(12)


def noisy_sweep():
    return (clean * (1 + rel_noise * rng.standard_normal(gate.size))
            + floor_noise * rng.standard_normal(gate.size))


def line_fit(amps, centre, m):
    y = np.log(amps[centre - m:centre + m + 1])
    x = step * np.arange(-m, m + 1)
    slope = x @ y / (x @ x)
    rest = y - y.mean() - slope * x
    sigma = np.sqrt(rest @ rest / (2 * m - 1))
    return slope, sigma, sigma / np.sqrt(x @ x)


def extract(amps):
    leak = amps[:60].mean()
    level = (16 * leak ** 2 * I_s) ** (1 / 3) + leak
    centre = int(np.argmax(amps >= level))
    pilot, sigma, _ = line_fit(amps, centre, 10)
    H = rule_H(sigma, step * pilot, leak / I_s)
    m = max(3, int(round(H / pilot / step - 0.5)))
    slope, sigma, slope_se = line_fit(amps, centre, m)
    swing = np.log(10) / slope
    return swing, swing * slope_se / slope, m, centre, sigma, leak


S_steep = S_weak / local_slope(u_steep)
example = extract(noisy_sweep())
fixed_centre = int(np.argmin(abs(gate - u_rule * v_unit)))
u_fixed = gate[fixed_centre] / v_unit
fixed_m = (5, m_rule, 40)
runs, fixed, scans = [], [], []
low, high = np.searchsorted(gate, (-0.1205, -0.0395))
for _ in range(3000):
    amps = noisy_sweep()
    runs.append(extract(amps)[:3])
    fixed.append([line_fit(amps, fixed_centre, m)[0] * v_unit
                  for m in fixed_m])
    smallest = []
    for m in (5, m_rule):
        y = np.log(amps[low - m:high + m])
        slopes = np.convolve(y, slope_weights(m)[::-1], "valid") / step
        smallest.append(np.log(10) / slopes.max() / S_steep - 1)
    scans.append(smallest)
runs, fixed = np.array(runs), np.array(fixed)
scan_bias = np.mean(scans, axis=0)
mc_error = runs[:, 0] / S_steep - 1
mc_rms = np.sqrt(np.mean(mc_error ** 2))
assert abs(mc_rms / rms_rule - 1) < 0.08   # sampling and random window
assert abs(runs[:, 1].mean() / runs[:, 0].std() - 1) < 0.08
fixed_rms = np.sqrt(np.mean((fixed / local_slope(u_fixed) - 1) ** 2, axis=0))
fixed_theory = np.array([fit_errors(u_fixed, m) for m in fixed_m])
assert np.allclose(fixed_rms, np.hypot(*fixed_theory.T), rtol=0.06)
assert scan_bias[0] < -0.005 and scan_bias[0] < scan_bias[1]

# --- sizes of neglected effects
rho = 0.3
w = slope_weights(m_rule)
lags = abs(np.subtract.outer(np.arange(w.size), np.arange(w.size)))
inflation = w @ rho ** lags @ w / (w @ w)
assert 1 < inflation < (1 + rho) / (1 - rho)

psi_0 = 1.0                                # rough surface potential, V
body = 2 * (n_factor - 1) * np.sqrt(psi_0)


def surface_potential(v):
    return (np.sqrt(body ** 2 / 4 + v) - body / 2) ** 2


v_0 = psi_0 + body * np.sqrt(psi_0)
psi_window = surface_potential(v_0 + step * np.arange(-m_rule, m_rule + 1))
body_bias = w @ psi_window / step * n_factor - 1
psi_threshold = surface_potential(v_0 - u_rule * v_unit)
n_change = (1 + body / (2 * np.sqrt(psi_threshold))) / n_factor - 1

tail_energy = 3e-3                         # rough band-tail width, eV


def occupation_slope(eta, kelvin):
    """d ln(N)/d eta for a 2D band step with an exponential tail."""
    width = tail_energy * q_e / (k_B * kelvin)
    options = dict(points=[-eta], epsabs=1e-14, limit=200)
    tail = quad(lambda x: np.exp(-x / width) / (1 + np.exp(-x - eta)),
                0, 60, **options)[0]
    rise = quad(lambda x: np.exp(-x / width) / 4
                / np.cosh((x + eta) / 2) ** 2, 0, 60, **options)[0]
    return (1 / (1 + np.exp(-eta)) + rise) / (np.log1p(np.exp(eta)) + tail)


tail_77 = occupation_slope(u_rule, temperature) - 1
tail_20 = occupation_slope(u_rule, 20.0)
assert abs(tail_77) < 0.01 and tail_20 < 0.75
leak_rise = I_L / current(u_rule) * v_unit / 0.1
drain_share = np.exp(-0.05 / phi_t)
wrong_Is = local_slope(u_rule + np.log(2) / 3) / local_slope(u_rule) - 1
floor_shift = (floor_noise / current(u_rule)) ** 2 * phi_avg(2 * H_used)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("temperature", temperature, "K")
show("slope factor n", n_factor)
show("specific current", I_s * 1e6, "uA")
show("leakage", I_L * 1e12, "pA")
show("gate step", step * 1e3, "mV")
show("relative noise", rel_noise * 100, "%")
show("noise floor", floor_noise * 1e12, "pA")
show("kT/q", phi_t * 1e3, "mV")
show("n kT/q", v_unit * 1e3, "mV")
show("weak-inversion swing", S_weak * 1e3, "mV/dec")
show("steepest u, rule", u_rule)
show("steepest u, numerical", u_steep)
show("centre V-V_T, rule", u_rule * v_unit * 1e3, "mV")
show("transport current at centre", (16 * I_L**2 * I_s)**(1/3) * 1e12, "pA")
show("slope deficit, rule", deficit_rule * 100, "%")
show("slope deficit, numerical", deficit * 100, "%")
show("steepest local swing", S_steep * 1e3, "mV/dec")
show("reduced third derivative, rule", third_rule)
show("reduced third derivative, numerical", third)
show("reduced half-width H, rule", H_rule)
show("half-width h, rule", H_rule * v_unit * 1e3, "mV")
print("points per side, rule and search:", m_rule, m_search)
show("slope bias in rule window", bias * 100, "%", 3)
show("slope scatter in rule window", sd * 100, "%", 3)
show("rms error, rule window", rms_rule * 100, "%", 3)
for m, (b, s), r in zip(fixed_m, fixed_theory, fixed_rms):
    print(f"m={m}: bias {100*b:.3f} %, scatter {100*s:.3f} %,"
          f" simulated rms {100*r:.3f} %")
print(f"locally best cubic: m={m_cubic}, rms {100*rms_cubic:.3f} %")
show("half-width at 300 K, rule", h_300 * 1e3, "mV")
show("half-width at 300 K, search", (m_300 + 0.5) * step * 1e3, "mV")
show("S0 target: H, full optimum", H_weak)
show("S0 target: H, short-window law", H_weak_short)
show("S0 target: half-width", H_weak * v_unit * 1e3, "mV")
show("S0 target: centre V-V_T", weak_centre(H_weak) * v_unit * 1e3, "mV")
show("S0 target: rms error", rms_weak * 100, "%", 3)
show("correction D in rule window", correction * 100, "%")
show("same-model swing error after correction", corrected_error * 100, "%", 2)
show("one sweep: leakage found", example[5] * 1e12, "pA")
print(f"one sweep: centre {gate[example[3]]*1e3:.0f} mV, m={example[2]}")
show("one sweep: log noise found", example[4] * 100, "%", 3)
print(f"one sweep: swing {example[0]*1e3:.3f}"
      f" +/- {example[1]*1e3:.3f} mV/dec")
show("3000 sweeps: mean swing", runs[:, 0].mean() * 1e3, "mV/dec")
show("3000 sweeps: rms swing error", mc_rms * 100, "%", 3)
show("smallest-in-scan bias, m=5", scan_bias[0] * 100, "%", 3)
show("smallest-in-scan bias, rule m", scan_bias[1] * 100, "%", 3)
show("variance factor, noise correlation 0.3", inflation, "", 3)
show("depletion curvature slope bias", body_bias * 100, "%", 2)
show("n change, centre to threshold", n_change * 100, "%", 2)
show("degeneracy and 3 meV tail, 77 K", tail_77 * 100, "%", 2)
show("slope over thermal slope, conducting tail at 20 K", tail_20, "", 3)
show("leakage e-fold per 100 mV, local slope shift", leak_rise * 100, "%", 2)
show("reverse current share at 50 mV drain", drain_share * 100, "%", 2)
show("slope change if I_s is doubled", wrong_Is * 100, "%", 2)
show("floor-noise log bias of slope", floor_shift * 100, "%", 2)
show("n error from 0.5 K error", 0.5 / temperature * 100, "%", 2)
print("every check passed")
```

Running it gives:

```
temperature: 77 K
slope factor n: 1.3
specific current: 1 uA
leakage: 1 pA
gate step: 1 mV
relative noise: 2 %
noise floor: 0.1 pA
kT/q: 6.635 mV
n kT/q: 8.626 mV
weak-inversion swing: 19.86 mV/dec
steepest u, rule: -8.286
steepest u, numerical: -8.271
centre V-V_T, rule: -71.48 mV
transport current at centre: 252 pA
slope deficit, rule: 1.191 %
slope deficit, numerical: 1.182 %
steepest local swing: 20.1 mV/dec
reduced third derivative, rule: -0.005953
reduced third derivative, numerical: -0.005796
reduced half-width H, rule: 2.04
half-width h, rule: 17.6 mV
points per side, rule and search: 17 17
slope bias in rule window: -0.267 %
slope scatter in rule window: 0.293 %
rms error, rule window: 0.397 %
m=5: bias -0.023 %, scatter 1.665 %, simulated rms 1.674 %
m=17: bias -0.260 %, scatter 0.293 %, simulated rms 0.381 %
m=40: bias -2.133 %, scatter 0.096 %, simulated rms 2.131 %
locally best cubic: m=31, rms 0.360 %
half-width at 300 K, rule: 56.46 mV
half-width at 300 K, search: 55.5 mV
S0 target: H, full optimum: 1.443
S0 target: H, short-window law: 1.491
S0 target: half-width: 12.45 mV
S0 target: centre V-V_T: -70.61 mV
S0 target: rms error: 1.4 %
correction D in rule window: 1.465 %
same-model swing error after correction: -0.019 %
one sweep: leakage found: 1.004 pA
one sweep: centre -71 mV, m=18
one sweep: log noise found: 1.85 %
one sweep: swing 20.213 +/- 0.051 mV/dec
3000 sweeps: mean swing: 20.15 mV/dec
3000 sweeps: rms swing error: 0.386 %
smallest-in-scan bias, m=5: -2.84 %
smallest-in-scan bias, rule m: 0.032 %
variance factor, noise correlation 0.3: 1.75
depletion curvature slope bias: -0.00024 %
n change, centre to threshold: -0.61 %
degeneracy and 3 meV tail, 77 K: -0.057 %
slope over thermal slope, conducting tail at 20 K: 0.569
leakage e-fold per 100 mV, local slope shift: 0.035 %
reverse current share at 50 mV drain: 0.053 %
slope change if I_s is doubled: -0.013 %
floor-noise log bias of slope: 6.4e-05 %
n error from 0.5 K error: 0.65 %
every check passed
```
